Charge Driven Through a Gate Oxide by a Plasma Antenna

**Problem**

During plasma etching, a metal line lies exposed to the plasma and is connected to the gate of one transistor. The antenna ratio is the exposed conducting area divided by the thin-oxide area under the gate, R = A_ant/A_g = 1000. The plasma delivers a net positive current density J_p = 0.1 mA/cm², averaged over the exposed area, for t = 10 s.

(a) Show that, if all the collected current leaves through the gate oxide, a charge of 1 C/cm² passes through the oxide. Find the error made by ignoring the charge that stays on the metal.

(b) The oxide is 5.0 nm of SiO₂. Estimate the voltage at which it carries this current.

(c) Find what the plasma must provide for the collection to be complete, and what happens when it does not.

(d) Estimate how other neglected effects change the answers, and judge the result against a real device.

For the numbers, take a gate of 0.25 µm by 4.0 µm. The metal lies on 500 nm of low-k dielectric with relative permittivity 2.9; that of SiO₂ is 3.9. The tunnel barrier is 3.1 eV and the electron mass in the oxide is 0.42 m₀, where m₀ is the free electron mass. The ion current density is 1.0 mA/cm², the electron temperature 3.0 eV and the wafer temperature 350 K. These are rough typical values.

**Solution**

**(a) The charge through the oxide**

"Net" means ion current minus electron current, both counted as they arrive at the metal. We take J_p to be constant, of one sign, and equal to 0.1 mA/cm² at the voltage that the metal actually reaches. Part (c) examines this last condition. There is no protection diode or other leak, the oxide does not break down, and the current is spread evenly over the gate.

The metal collects the current

I = J_p A_ant.

The gate area is 0.25 µm × 4.0 µm = 1.0 µm², so the antenna area is 1000 µm² = 10⁻⁵ cm², and

I = (10⁻⁴ A/cm²)(10⁻⁵ cm²) = 10⁻⁹ A = 1 nA.

This current either charges the metal or passes through the gate oxide. If C is the total capacitance of the metal and gate to the substrate, V their voltage relative to the substrate, and J_ox the current density through the oxide, charge conservation reads

C dV/dt = I − A_g J_ox(V).

The oxide current rises with voltage. While it is smaller than I, the voltage grows; if it were larger, the voltage would fall. The voltage therefore settles where the two currents are equal:

A_g J_ox = I = J_p A_ant.

Dividing by A_g gives

J_ox = R J_p = 1000 × 0.1 mA/cm² = 0.1 A/cm².

The antenna creates no charge. It gathers current over a large area and forces it through a small one, so the current density is multiplied by the ratio of the areas.

To find the charge passed, integrate the balance from the start, when V = 0, to time t. With Q the integral of J_ox over time,

C V(t) = I t − A_g Q.

Solving for Q and using I/A_g = R J_p,

Q = R J_p t − C V(t)/A_g.

The first term is the charge supplied per unit gate area, and the second is the part still stored. Without the second term,

Q = R J_p t = (0.1 A/cm²)(10 s) = 1 C/cm²,

which is the required result.

The stored term needs the capacitance. Treating the gate oxide and the low-k layer as parallel-plate capacitors, with thicknesses t_ox and t_d,

C = ε₀(3.9 A_g/t_ox + 2.9 A_ant/t_d) = 6.9 fF + 51.4 fF = 58.3 fF.

Part (b) gives V = 5.71 V. The stored charge per unit gate area is then

C V/A_g = (58.3 × 10⁻¹⁵ F)(5.71 V)/(10⁻⁸ cm²) = 33.3 µC/cm².

Relative to 1 C/cm² this is 3.3 × 10⁻⁵. A numerical integration of the charge balance over the full 10 s, with the tunnelling law of part (b) for J_ox, gives 0.999967 C/cm², short of 1 C/cm² by this stored charge.

The parallel-plate formula suits a wide metal area. For a single line 0.5 µm wide with vacuum above it, the fringing field raises the total capacitance by a factor of about 2.2 if the line is very thin, and about 2.5 if it is 0.5 µm thick. The stored share then rises to 7 to 8 × 10⁻⁵, still negligible, and the charging time found next grows by the same factor.

For very short exposures the stored term is not small. Charging the metal to 5.71 V takes about

C V/I = 0.33 ms.

After 0.2 ms the voltage has reached I t/C = 3.43 V, and the integration shows that less than 1 % of the supplied charge has crossed the oxide. The simple product R J_p t thus holds when the exposure is much longer than the charging time.

The 1 C/cm² is charge that has passed through, not charge residing on the gate. To hold 1 C/cm² on its surface, the gate would need an oxide field of Q/(3.9 ε₀), about 3 × 10⁶ MV/cm, which no material sustains. What does happen is that 6.24 × 10¹⁰ electrons cross this 1 µm² gate one after another, about 60 000 for each square nanometre.

**(b) The voltage across the oxide**

The positive gate draws electrons out of the silicon. They tunnel through part of the oxide into its conduction band and travel on to the gate. We assume that the silicon surface can supply them, a condition to which part (c) returns, and we describe it as a cold metal-like emitter, with energies E measured from its Fermi level. Here E is the energy of motion towards the oxide.

In a field F, an electron at depth x in the oxide meets a barrier of height φ − E − qFx, where q is the elementary charge and φ = 3.1 eV. Image lowering and the effect of sideways motion on the barrier are ignored here; part (d) estimates both. With m the mass in the oxide, the WKB transmission probability is

T(E) = exp[−(2/ħ) ∫ √(2m(φ − E − qFx)) dx],

taken from x = 0 to the point where the barrier height vanishes. Since the integral of √(a − qFx) over this range is 2a^(3/2)/(3qF), with a = φ − E,

T(E) = exp[−4√(2m) (φ − E)^(3/2)/(3ħqF)].

Next we count the electrons that strike the barrier. The density of states in wave-vector space is 2/(2π)³, including spin. The velocity towards the oxide is (1/ħ) dE/dk_x, so velocity times dk_x equals dE/ħ. For given E < 0, the occupied states have a sideways kinetic energy below −E. They fill a disc of area 2πm₀(−E)/ħ² in the plane of sideways wave vectors. The arriving flux in the interval dE is the product

[2/(2π)³] (dE/ħ) [2πm₀(−E)/ħ²] = m₀(−E) dE/(2π²ħ³).

Write u = −E. Electrons near the Fermi level tunnel most easily, so we expand

(φ + u)^(3/2) ≈ φ^(3/2) + (3/2) φ^(1/2) u.

The transmission then becomes exp(−B/F) exp(−cu), with

B = 4√(2m) φ^(3/2)/(3ħq), c = 2√(2mφ)/(ħqF).

The current density is the charge q times flux times transmission, summed over u from 0 upwards:

J_ox = [q m₀/(2π²ħ³)] exp(−B/F) ∫ u exp(−cu) du.

The integral equals 1/c² = ħ²q²F²/(8mφ). Therefore

J_ox = A F² exp(−B/F), A = q³m₀/(16π²ħmφ).

This is the Fowler–Nordheim law. For our barrier and mass, A = 1.184 × 10⁻⁶ A/V² and B = 241.6 MV/cm. Setting J_ox = 0.1 A/cm² and solving numerically gives

F = 11.42 MV/cm, V = F t_ox = 5.71 V.

Inserting the field confirms it: A F² = 1.54 × 10⁸ A/cm² and B/F = 21.16, so J_ox = 1.54 × 10⁸ × 6.5 × 10⁻¹⁰ A/cm² = 0.10 A/cm².

Two approximations can be checked with these numbers. The barrier reaches zero inside the oxide because 5.71 V exceeds 3.1 V. Also, cφ = (3/2)B/F = 31.7, so the factor exp(−cu) decays over 1/c = φ/31.7 = 0.1 eV. The current is distributed as u exp(−cu), whose mean lies at u = 2/c = 0.2 eV, still small compared with φ. An energy integral at 10 K that keeps the full power (φ − E)^(3/2) agrees with the law at this field to within 8 %.

The voltage is insensitive to such errors. From the law,

d ln J_ox/d ln F = 2 + B/F ≈ 23,

so an 8 % error in current corresponds to about 0.3 % in voltage. The same steepness lets the voltage settle closely to one value: a modest change in voltage changes the current greatly. Errors in the barrier or mass enter through B and matter more. The charge in part (a), however, uses none of these material values except in its small stored term, provided that the imposed current is maintained.

**(c) When the plasma can maintain the current**

A plasma is not an ideal current source. As the metal becomes more positive it repels electrons less strongly, and the arriving electrons cancel more of the ion current.

Let J_i be the ion current density, taken as independent of V. For a Maxwellian distribution, the electron current to a repelling surface is proportional to exp(V/T_e), with T_e the electron temperature expressed in volts. Let V_f be the voltage relative to the substrate at which the two currents cancel: the local floating potential. The electron current density is then J_i exp[(V − V_f)/T_e], and the net current density is

J_p(V) = J_i {1 − exp[(V − V_f)/T_e]}.

This holds while the metal stays below the plasma potential, so that electrons are still repelled. A nonzero V_f arises when local plasma conditions differ from those that set the substrate potential. In patterned etching it also arises from electron shading: negatively charged mask walls keep electrons out of narrow spaces while the directed ions still enter. The single exponential law describes that case only roughly.

To find the V_f needed for a chosen J_p at voltage V, isolate the exponential,

exp[(V − V_f)/T_e] = 1 − J_p/J_i,

and take the logarithm:

V_f = V − T_e ln(1 − J_p/J_i).

Here J_p/J_i = 0.1, so the second term adds −3.0 V × ln 0.9 = 0.316 V. The requirement is

V_f = 5.71 V + 0.316 V = 6.03 V.

With this floating potential, integrating the charge balance with the voltage-dependent source gives 1.0000 C/cm² after 10 s. The source delivers more than 0.1 mA/cm² while the voltage is still low, but that phase is too short to matter.

Now lower V_f to 5.0 V and keep every other parameter fixed. The gate settles at 4.989 V, just below V_f. The oxide field is now about 10 MV/cm, and the charge passed in 10 s is only 0.0359 C/cm². A reduction of about 1 V in the floating potential has lowered the charge by a factor of 28. The cause is the steep tunnelling law: near 5 V the oxide carries little current, and the metal rises until the plasma supplies no more than that.

A second case shows why the voltage at which J_p is specified matters. Suppose that 0.1 mA/cm² is the current density read on a grounded antenna, so that it applies at V = 0. The formula then gives V_f = 0.316 V. Once the metal is disconnected from ground and left to float, it charges to 0.316 V and stops. The integration gives less than 10⁻⁶ C/cm² through the oxide.

The Fowler–Nordheim law does not strictly apply at such a low voltage, because electrons would have to tunnel through the whole 5.0 nm. For a nearly flat barrier the WKB exponent is 2t_ox√(2mφ)/ħ = (3/2)B t_ox q/φ ≈ 58. The resulting factor e⁻⁵⁸ ≈ 10⁻²⁵ makes this current negligible too.

Complete collection therefore means more than the absence of a leak. The plasma must still supply the stated net current when the gate has risen to its tunnelling voltage.

The silicon must also deliver the electrons. In p-type silicon in the dark, thermal generation is far too slow: even a depleted layer 1 µm deep, which is deeper than usual well doping allows at these voltages, with a generation lifetime of 1 µs gives only about 6 × 10⁻⁶ A/cm² at 350 K, against the 0.1 A/cm² needed. The electrons must then come from another source, such as generation by the plasma's light or neighbouring n-type regions that are themselves supplied with electrons. Without such a source, part of the gate voltage falls across the silicon, and the voltage of part (b) is no longer enough.

If a parallel path, such as a diode, takes a constant fraction f of the current, charge conservation gives instead

Q = (1 − f) R J_p t,

again without the small stored term.

**(d) Other effects and the real device**

Several effects change the voltage needed at a fixed current. They leave the charge unchanged as long as the plasma can follow.

*Gate depletion.* A heavily n-doped polysilicon gate loses electrons near the oxide when it is positive. If its donor density is N = 10²⁰ cm⁻³, the displacement D = 3.9 ε₀F must be balanced by donor charge over a width w = D/(qN). The field in the silicon falls linearly from D/ε_Si to zero, where ε_Si = 11.7 ε₀, so the voltage is

V_poly = (1/2)(D/ε_Si) w = D²/(2qε_Si N) = 0.47 V.

This assumes an abrupt edge of the depleted layer. The gradual tail of the degenerate electron density raises the value to about 0.51 V at 350 K.

*Temperature.* Electrons above the Fermi level meet a thinner barrier. At fixed field and fixed barrier height, the energy integral gives a current 1.183 times larger at 350 K than at 10 K. At fixed current, the voltage falls by 42 mV.

*Image force and sideways motion.* The image charge of the tunnelling electron lowers the barrier. With a classical image potential and the same barrier and mass, the WKB current reaches 0.1 A/cm² at a voltage lower by about 0.3 V for a relative permittivity of 3.9, or 0.5 V for the optical value of about 2.15. Sideways motion acts the other way. Its momentum is conserved on entering the oxide, where the smaller mass makes the sideways energy larger and leaves less for the motion through the barrier. This multiplies the current by m/m₀ = 0.42 and raises the voltage by about 0.2 V. The two effects partly cancel, and a barrier and mass fitted to measured currents can absorb much of both.

*Electron layer in the silicon.* The strong field squeezes the electrons into a thin layer at the surface, which raises their energy levels. At 11.4 MV/cm in the oxide, their Fermi level lies about 0.5 eV above the silicon band edge. We have counted the 3.1 eV from the Fermi level. If it is counted from the band edge instead, the barrier is lower and the same mass gives a voltage about 1 V smaller. A barrier and mass fitted to measured currents can absorb this effect too, so the 5.71 V is an estimate whose accuracy depends on those two values.

*Trapped charge.* Suppose that the stress leaves 10¹² electrons/cm² trapped in the middle of the oxide. The fixed current holds the field at the injecting side nearly constant. Beyond the trapped sheet the field is larger by q(10¹² cm⁻²)/(3.9 ε₀), and over the remaining 2.5 nm this adds 0.116 V. The tunnel path ends at φ/(qF) = 2.7 nm, just past the sheet, so the barrier itself is hardly altered.

If the shifts from gate depletion, temperature and trapped charge are simply added, the required floating potential rises from 6.03 V to about 6.6 V. If the plasma still provided only 6.03 V, the same shifts would reduce the charge passed in 10 s to about 0.3 C/cm². Image force and sideways motion together would lower the required potential by roughly 0.1 to 0.4 V, and the electron layer could lower it further, as described above. The work-function difference between gate and substrate and the band bending in the silicon also enter. For an n-type gate on p-type silicon they have opposite signs and sizes of roughly 1 to 1.5 V, so we have let them cancel. At this field the band bending is the larger by about 0.4 V: the Fermi level of the electron layer lies about 0.45 eV above the band edge, and that of the degenerate gate about 0.06 eV above its own. This would raise the required potential by that amount.

*Leakage through the low-k layer.* This effect does remove charge. The field there is 5.71 V/500 nm = 0.114 MV/cm. For an assumed leakage of 10⁻⁹ A/cm² over the antenna area, the loss per unit gate area is 1000 × 10⁻⁹ = 10⁻⁶ A/cm². This is 0.001 % of the oxide current. The share equals the leakage density divided by J_p. The assumed leakage is a dark value; ultraviolet light from the plasma can make the dielectric photoconductive, and the loss matters once the leakage approaches 0.1 mA/cm².

The parameters resemble those of an input/output transistor for about 2.5 V, whose gate oxide is roughly 5 nm thick. The calculated field of 11.4 MV/cm lies within the rough breakdown range of good thin SiO₂, 10 to 15 MV/cm, so 10 s under these conditions is a severe stress. A rough charge to breakdown for such an oxide is 10 C/cm², of which 1 C/cm² is 10 %. That figure depends on current density, temperature, polarity, area and oxide quality. The comparison therefore indicates a substantial use of the oxide's endurance; it does not show that a given gate will survive, and a weak spot may fail earlier.

The result rests on the assumption of complete collection at constant current, which can fail in several ways. The plasma changes during a process, a diode may divert current, and the floating potential may be too low. In this model, the 5.0 V case alone reduces the charge from 1 to 0.036 C/cm². The value of 1 C/cm² thus follows from the stated current and time, while the ability of a particular plasma to sustain them has to be established separately. The numerical output below lists the main inputs and results.

Calculated quantities

```
INPUTS
antenna ratio: 1000
net plasma current density: 0.1 mA/cm2
exposure time: 10 s
gate length: 0.25 um
gate width: 4.0 um
gate area: 1.00 um2
antenna area: 1000 um2
oxide thickness: 5.0 nm
oxide relative permittivity: 3.9
low-k thickness: 500 nm
low-k relative permittivity: 2.9
tunnel barrier: 3.1 eV
oxide mass / electron mass: 0.42
ion current density: 1.0 mA/cm2
electron temperature: 3.0 eV
wafer temperature: 350 K
MAIN RESULT
collected current: 1.000 nA
oxide current density: 0.100 A/cm2
charge passed, formula: 1.0000 C/cm2
charge passed, simulation: 0.999967 C/cm2
electrons through this gate: 6.241e+10
rough charge to breakdown: 10 C/cm2
fraction of that charge: 10 %
OXIDE VOLTAGE AND STORED CHARGE
Fowler-Nordheim A: 1.184e-06 A/V2
Fowler-Nordheim B: 241.6 MV/cm
oxide field: 11.42 MV/cm
oxide voltage: 5.71 V
total capacitance: 58.3 fF
stored charge per gate area: 33.3 uC/cm2
time to charge the antenna: 0.33 ms
short exposure: 0.2 ms
gate voltage after it: 3.43 V
under 1 % of its charge crossed the oxide: True
PLASMA LIMIT
margin of floating potential: 0.316 V
floating potential needed: 6.03 V
charge passed with it: 1.0000 C/cm2
lower floating potential: 5.0 V
gate voltage with it: 4.989 V
charge passed with it: 0.0359 C/cm2
grounded-reading case stops at: 0.316 V
OTHER NEGLECTED EFFECTS
poly doping: 1e+20 cm^-3
poly depletion voltage: 0.47 V
current ratio, 350 K to 10 K: 1.183
voltage change, 10 K to 350 K: -42 mV
trapped electrons assumed: 1e+12 cm^-2
voltage rise from traps: 0.116 V
low-k field: 0.114 MV/cm
low-k leakage assumed: 1e-09 A/cm2
share of current lost in low-k: 0.0010 %
```
